A temperature-independent swing offset from one discrete interface level: MoS₂ on SiO₂

1. The model

A thin MoS₂ film lies on an SiO₂ gate oxide of capacitance C_ox per area. The film is treated as a sheet at a single potential ψ. Sulfur vacancies in the sulfur plane that faces the oxide supply N_t identical, independent sites per area. Each site has two charge states:

• empty and neutral, with g₀ microstates;
• filled with one electron, charge −q, with g₁ microstates and level energy E_t.

This acceptor-like level is a model assumption. The conventions are q > 0, a fixed source Fermi level E_F, and a potential ψ that lowers every electron energy in the film by qψ. The gate voltage V_G is measured from the source.

The premises are:

• The gate sweep is slow and the drain bias is small compared with kT/q, so all sites are in equilibrium with one Fermi level.
• The mobile electrons are nondegenerate and their mobility is constant, so I = I₀ exp(qψ/kT), with I₀ independent of ψ.
• The charge of mobile carriers is left out of the charge balance. Section 4 checks this for the electrons.
• C_ox, N_t and the distance from E_t to the conduction band edge do not depend on temperature.

2. One site, two states

Let x = (E_F − E_t)/kT. The grand partition function of one site is

Z = g₀ + g₁ exp(x).

The mean occupancy is f = d ln Z/dx, which gives

f = 1/[1 + exp(−u)], u = x + ln(g₁/g₀).

Degeneracy therefore moves the energy of half filling from E_t to

E_h = E_t − kT ln(g₁/g₀), so that u = (E_F − E_h)/kT.

The slope of the occupancy is

df/du = f(1 − f) = 1/[4 cosh²(u/2)].

Its largest value is 1/4, reached at f = 1/2 for any g₀ and g₁.

Raising ψ lowers E_t by q per unit of potential, so du/dψ = q/kT. The interface-level capacitance per area is then

C_it = q N_t df/dψ = q² N_t/[4kT cosh²(u/2)].

3. The transfer curve in closed form

The positive gate charge balances the negative charge on the filled sites:

C_ox (V_G − V_FB − ψ) = q N_t f.

Here V_FB is the gate voltage at which ψ = 0 with all sites empty. Define the voltage V_N = q N_t/C_ox, which is the gate voltage spent on filling all the sites. Let V_h and I_h be the gate voltage and current at half filling. Since f − 1/2 = (1/2) tanh(u/2), the transfer curve is a pair of equations with parameter u:

V_G − V_h = (kT/q) u + (V_N/2) tanh(u/2)
log₁₀(I/I_h) = u/ln 10

The swing S = dV_G/d(log₁₀ I) follows by dividing the two derivatives with respect to u:

S = (kT/q) ln 10 + ΔS, ΔS = ln 10 · V_N/[4 cosh²(u/2)].

The peak of the offset lies at u = 0:

ΔS_peak = ln 10 · q N_t/(4 C_ox).

Temperature has cancelled. The capacitance of the level at half filling grows as 1/T, and the swing multiplies it by kT/q.

The cancellation covers more than the peak. Because u = ln(I/I_h), the offset can be written as a function of the current ratio I/I_h alone. Curves of ΔS against log₁₀(I/I_h) taken at different temperatures coincide in this model.

The width of the feature follows from cosh²(u/2) = 2, which marks half of the peak offset. The solutions are u = ±u_h with u_h = 2 ln(1 + √2). The full width at half maximum is therefore:

• in surface potential, 2u_h kT/q = 3.53 kT/q;
• in current, 2u_h/ln 10 = 1.53 decades, at any temperature;
• in gate voltage, 2u_h kT/q + V_N/√2, because tanh(u_h/2) = 1/√2.

The area under ΔS, plotted against log₁₀ I, equals V_N. A measured area thus gives N_t without any need to locate the peak.

If the empty site carries +q and the filled site is neutral, the balance changes by a constant charge q N_t. The curve then shifts along the V_G axis, and S at a given u is unchanged.

4. Numbers for a model film

The in-plane lattice constant of 2H MoS₂ is a = 3.16 Å (compiled value at 300 K, arXiv:1605.07067). One sulfur site per hexagonal cell of area √3a²/2 gives 1.16 × 10¹⁵ sites per cm² in the plane facing the oxide. The other parameters are assumed:

• vacant fraction of these sites: 0.01 percent;
• oxide thickness: 10 nm;
• relative permittivity of the oxide: 4;
• microstates: g₀ = 1 and g₁ = 2;
• depth of E_t below the conduction band edge: 0.4 eV.

These give N_t = 1.16 × 10¹¹ cm⁻² and C_ox/q = 2.21 × 10¹² electrons per volt and cm². Their ratio is V_N = 52.3 mV, and the peak offset is

ΔS_peak = 30.1 mV per decade.

At 300 K the half-maximum window spans 91.1 mV of surface potential and 128 mV of gate voltage.

The omitted mobile electrons can now be checked. Let the conduction band have an assumed constant density of states G = 4 × 10¹⁴ per eV and cm². For nondegenerate electrons the sheet density is n = G kT exp[−(E_C − E_F)/kT], where E_C is the band edge. They add a capacitance C_m = q²n/kT in parallel with C_it. At the upper edge of the window, where u = u_h, and at 400 K, the ratio C_m/C_ox is 0.0048. This ratio adds to the factor 1 + C_it/C_ox that multiplies (kT/q) ln 10 in the swing, so it changes S by less than one percent there.

5. Comparison with the general statement

Let the sites now have a spread of half-filling energies E, with D_it(E) dE sites per area between E and E + dE. Each group responds as in Section 2, and the sum is

C_it = q² ∫ D_it(E) (−df/dE) dE,
f(E) = 1/{1 + exp[(E − E_F)/kT]},
ΔS = ln 10 · (kT/q) · C_it/C_ox.

Three choices of D_it show what the single level does differently.

Single level. D_it = N_t δ(E − E_h) returns the result of Section 3, with a peak offset independent of T.

Flat density. A constant D_it over all energies gives C_it = q²D_it, because −df/dE integrates to 1. The offset is then ln 10 · q D_it kT/C_ox, which is proportional to T.

Box of width w. Spread the same N_t evenly over a width w, so that D_it = N_t/w inside the box. Since −df/dE is symmetric about E_F and falls off on both sides, the integral is largest when E_F is at the centre of the box. There it gives

ΔS_box = ln 10 · (q N_t/4C_ox) · tanh(y)/y, y = w/4kT.

For y → 0 the factor tanh(y)/y tends to 1, and the single-level result returns. For large y it approaches 1/y = 4kT/w, and the flat-density result returns with D_it = N_t/w.

The table compares the two forms for the same N_t and an assumed box width of 0.2 eV. All swings are in mV per decade.

T (K) | (kT/q) ln 10 | S at peak, single level | ΔS, single level | ΔS, box
200 | 39.7 | 69.8 | 30.1 | 10.3
300 | 59.5 | 89.6 | 30.1 | 14.9
400 | 79.4 | 109.5 | 30.1 | 18.6

The box offset rises with temperature while the single-level offset stays put.

How narrow must a distribution be to act as a single level? For y > 0, tanh(y)/y is larger than 1 − y²/3. A box therefore stays within a fraction ε of the single-level peak if w ≤ 4kT√(3ε). For ε = 5 percent at 200 K, this allows a width of 26.7 meV. The condition then also holds at higher temperatures, where y is smaller.

The general formula also yields a bound. Since −df/dE is at most 1/(4kT), any distribution with total density N_t obeys

ΔS ≤ ln 10 · q N_t/(4 C_ox).

The single level reaches this bound at half filling. Read the other way, an observed offset ΔS requires at least 4 C_ox ΔS/(q ln 10) sites per area, whatever their distribution in energy.

6. Using the result on swing data

Step 1. At each temperature, plot S against log₁₀ I and take the maximum. The thermal term is constant along each curve, so the maximum of S is the maximum of ΔS.

Step 2. Plot the maxima against T. The single level predicts a straight line with slope (k/q) ln 10 and intercept ΔS_peak at T = 0. A flat density predicts a steeper line through the origin.

Step 3. Convert the intercept b to N_t = 4 C_ox b/(q ln 10).

As an exercise with made-up readings, let the maxima be 84.6 mV per decade at 250 K and 104.5 mV per decade at 350 K, for the same oxide as above. The slope is 0.199 mV/K, against (k/q) ln 10 = 0.198 mV/K. The intercept is 34.9 mV per decade. It corresponds to N_t = 1.34 × 10¹¹ cm⁻², or 0.0116 percent of the sulfur sites in the plane.

A constant capacitance C_p in parallel with C_it multiplies the slope by 1 + C_p/C_ox. It leaves the intercept unchanged, so Step 3 still applies.

Two misreadings follow from the formulas.

Quoting a density of states. Dividing the peak C_it by q² gives an apparent density N_t/(4kT). For the model film of Section 4 this is 1.68 × 10¹² per eV and cm² at 200 K and 8.39 × 10¹¹ per eV and cm² at 400 K. The number of vacancies is the same in both cases.

Comparing at a fixed energy distance instead of at the peak. Hold E_F at 50 meV from E_h. The offset is then 5.95 mV per decade at 200 K and 18.5 mV per decade at 400 K, because |u| falls as T rises. The temperature-independent quantity is the offset at fixed occupancy, or equivalently at fixed I/I_h.